# Foldy-Wouthuysen Hamiltonian and Zeeman Energies of an Electron in Static Fields: test program

```python
"""Foldy-Wouthuysen transformation to order 1/c^2 in static fields (atomic units,
electron, pi = p + A).  Tests: (1) the commutator series on random matrices,
(2) operator identities and gauge covariance, symbolically, (3) Dirac against
H_FW by diagonalization for V(x), A_y(x), (4) linear Zeeman energy of Coulomb
1s1/2 and 2p3/2(m=3/2): exact Dirac spinor against the FW terms, by quadrature."""
import numpy as np
import sympy as sp
from scipy.linalg import expm, eigvalsh
from scipy.special import roots_genlaguerre
from scipy.constants import physical_constants as pc, alpha as fine

comm = lambda a, b: a @ b - b @ a
nrm = lambda a: np.linalg.norm(a, 2)
def check_ratio(label, e1, e2, expected, tol):
    print(f"{label}: {e1:.3e} {e2:.3e} ratio {e1/e2:.2f} (expect {expected})")
    assert abs(e1 / e2 / expected - 1) < tol, label

# ---- 1. abstract algebra: H = beta c^2 + c O + E
rng = np.random.default_rng(1)
n = 4
beta = np.diag([1.0] * n + [-1.0] * n)
even = lambda m: (m + beta @ m @ beta) / 2
odd = lambda m: (m - beta @ m @ beta) / 2
G = rng.normal(size=(2*n, 2*n)) + 1j * rng.normal(size=(2*n, 2*n))
G = G + G.conj().T
O, E = odd(G) / nrm(odd(G)), even(G) / nrm(even(G))
def matrix_errors(c):
    H = beta * c**2 + c * O + E
    O2 = O @ O
    Hfw = beta*c**2 + beta @ O2/2 + E - (beta @ O2 @ O2 + comm(O, comm(O, E)))/(8*c**2)
    Op = beta @ comm(O, E) / (2*c) - O2 @ O / (3*c)
    S1, S2 = beta @ O / (2*c), beta @ Op / (2*c**2)
    H1 = expm(S1) @ H @ expm(-S1)
    H2 = expm(S2) @ H1 @ expm(-S2)
    return [nrm(even(H1) - Hfw), nrm(odd(H1) - Op), nrm(even(H2) - Hfw), nrm(odd(H2)),
            np.abs(eigvalsh(H) - eigvalsh(Hfw)).max()]
print("1. random matrices, errors (Eh) at c = 30 and 60")
for lab, a, b, ex in zip(["even after S1", "odd - O' after S1", "even after S2",
                          "odd after S2", "eigenvalues"],
                         matrix_errors(30.0), matrix_errors(60.0), [16, 8, 16, 8, 16]):
    check_ratio(lab, a, b, ex, 0.03)

# ---- 2. symbolic identities
x, y, z = X = sp.symbols("x y z", real=True)
I = sp.I
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -I], [I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
Z2 = sp.zeros(2)
alp = [sp.Matrix(sp.BlockMatrix([[Z2, s], [s, Z2]])) for s in sig]
Sig = [sp.diag(s, s) for s in sig]
for i in range(3):
    for j in range(3):
        rhs = sp.eye(4) * int(i == j)
        for k in range(3):
            rhs += I * sp.LeviCivita(i, j, k) * Sig[k]
        assert alp[i] * alp[j] == rhs
ex = lambda m: m.applyfunc(sp.expand_mul)
pi_ = lambda i, f, A: ex(-I * f.diff(X[i]) + A[i] * f)
def total(terms):
    out = terms[0]
    for t in terms[1:]:
        out = out + t
    return ex(out)
spi = lambda f, A: total([sig[i] * pi_(i, f, A) for i in range(3)])
pi2 = lambda f, A: total([pi_(i, pi_(i, f, A), A) for i in range(3)])
A = [x*y + z**2, x**2 + z, y*z]            # div A != 0, B non-uniform
B = [A[2].diff(y) - A[1].diff(z), A[0].diff(z) - A[2].diff(x), A[1].diff(x) - A[0].diff(y)]
V = x**2*y + y*z**3 + x*z
sB = lambda f: total([B[i] * sig[i] * f for i in range(3)])
def so(f, A):                              # sigma . (grad V x pi)
    return total([sp.LeviCivita(i, j, k) * V.diff(X[i]) * sig[k] * pi_(j, f, A)
                  for i in range(3) for j in range(3) for k in range(3)
                  if len({i, j, k}) == 3])
zero = lambda m: m.applyfunc(sp.expand) == sp.zeros(2, 1)
f = sp.Matrix([x**2*y*z + y, x*y**2*z**2 + I*x])
Of = spi(f, A); O2f = spi(Of, A); P2f = pi2(f, A)
assert zero(O2f - P2f - sB(f))
B2 = sp.expand(sum(b**2 for b in B))
assert zero(spi(spi(O2f, A), A) - pi2(P2f, A) - pi2(sB(f), A) - sB(P2f) - B2 * f)
dbl = spi(spi(ex(V*f), A), A) - 2 * spi(ex(V*Of), A) + V * O2f
assert zero(dbl + sum(V.diff(q, 2) for q in X) * f + 2 * so(f, A))
chi = x*y + z**2*x
A2 = [A[i] + chi.diff(X[i]) for i in range(3)]
ph = sp.exp(-I * chi)
pt = {x: sp.Rational(1, 3), y: sp.Rational(-2, 5), z: sp.Rational(3, 4)}
size = lambda m: max(abs(complex(e.subs(pt).evalf(30))) for e in m)
d_pi = size(so(ph*f, A2) - ph * so(f, A))
d_p = size(so(ph*f, [0, 0, 0]) - ph * so(f, [0, 0, 0]))
assert d_pi < 1e-20 and d_p > 1e-3
print("2. O^2, O^4, [O,[O,V]] identities hold exactly")
print(f"gauge defect of SO term at test point: pi form {d_pi:.1e}, p form {d_p:.4f}")

# ---- 3. fields depending on x only, periodic, p_y = ky, p_z = 0
N, ky = 41, 0.5
g = 2*np.pi*np.arange(N)/N
kk = np.fft.fftfreq(N, 1.0/N)
F = np.exp(-1j*np.outer(kk, g))/np.sqrt(N)
px = F.conj().T @ np.diag(kk) @ F
Vg, dV, d2V = (0.8*np.cos(g) + 0.3*np.sin(2*g), -0.8*np.sin(g) + 0.6*np.cos(2*g),
               -0.8*np.cos(g) - 1.2*np.sin(2*g))
Ag, Bg = 0.7*np.sin(g) + 0.4*np.cos(2*g), 0.7*np.cos(g) - 0.8*np.sin(2*g)
ax, ay = (np.array(a.tolist(), dtype=complex) for a in alp[:2])
def dirac(c):
    H = (c*np.kron(ax, px) + c*np.kron(ay, np.diag(ky + Ag)) + np.kron(np.eye(4), np.diag(Vg))
         + c**2*np.kron(np.diag([1, 1, -1, -1]), np.eye(N)))
    return eigvalsh(H)[2*N:2*N + 4] - c**2
def fw(c, gauge_so=1, kin_zeeman=1):
    P2 = px @ px + np.diag((ky + Ag)**2)
    Bm, ev = np.diag(Bg), []
    for s in (1, -1):
        corr = (-P2 @ P2/8 - kin_zeeman*s*(P2 @ Bm + Bm @ P2)/8
                + np.diag(-Bg**2/8 + d2V/8 + s*dV*(ky + gauge_so*Ag)/4))
        ev += list(eigvalsh(P2/2 + np.diag(Vg + s*Bg/2) + corr/c**2))
    return np.sort(ev)[:4]
print("3. V=0.8cos x+0.3sin 2x, Ay=0.7sin x+0.4cos 2x, ky=0.5, N=41 (a.u.)")
print("max error (Eh) of 4 lowest levels at c = 60 and 120")
D = {c: dirac(c) for c in (60.0, 120.0)}
err = lambda c, **kw: np.abs(D[c] - fw(c, **kw)).max()
check_ratio("full H_FW", err(60.0), err(120.0), 16, 0.05)
check_ratio("SO with p for pi", err(60.0, gauge_so=0), err(120.0, gauge_so=0), 4, 0.1)
check_ratio("no kinetic Zeeman", err(60.0, kin_zeeman=0), err(120.0, kin_zeeman=0), 4, 0.1)

# ---- 4. Coulomb states kappa = -k, m_j = k - 1/2; energies in units of mu_B B
def grid(lam, a):
    t, wt = roots_genlaguerre(10, a)
    ct, wc = np.polynomial.legendre.leggauss(10)
    phi = 2*np.pi*(np.arange(8) + 0.3)/8
    r = (t/(2*lam))[:, None, None]
    st = np.sqrt(1 - ct**2)[None, :, None]
    W = (wt*np.exp(t)*t**(-a))[:, None, None] * r**2 * wc[None, :, None]
    return r*st*np.cos(phi), r*st*np.sin(phi), r*ct[None, :, None] + 0*phi, W
def braket(bra, ket, gr):
    ev = lambda e: sp.lambdify(X, e, "numpy")(*gr[:3]) + 0*gr[0]
    return sum(np.sum(gr[3]*np.conj(ev(b))*ev(k)) for b, k in zip(bra, ket)).real
al = sp.Float(repr(fine), 30)
r2 = x**2 + y**2 + z**2
r = sp.sqrt(r2)
muB = pc["Bohr magneton in Hz/T"][0]
print("4. Coulomb problem, point nucleus, linear Zeeman energy")
print(f"c = 1/alpha = {1/fine:.6f} a.u.; mu_B/h = {muB/1e9:.6f} GHz/T")
print(f"B = 1 T = {1/pc['atomic unit of mag. flux density'][0]:.6e} a.u.")
for name, Zn in (("H", 1), ("As32+", 33)):
    xx = (Zn*fine)**2
    print(f"{name}: Z = {Zn}, (Z alpha)^2 = {xx:.6e}")
    for state, k in (("1s1/2", 1), ("2p3/2", 2)):
        gam = sp.sqrt(k**2 - (Zn*al)**2)
        lam = sp.Rational(Zn, k)
        Vc = -Zn/r
        up = sp.Matrix([r2**((gam - k)/2)*sp.exp(-lam*r)*(x + I*y)**(k - 1), 0])
        lo = I*Zn*al/(k + gam)*(x*sig[0] + y*sig[1] + z*sig[2])*up/r
        psi = up.col_join(lo)
        res = (sp.diag(1, 1, -1, -1)/al**2 + (Vc - gam/k/al**2)*sp.eye(4))*psi
        for i in range(3):
            res += -I/al*alp[i]*psi.diff(X[i])
        assert size(res) < 1e-15*size(psi)          # solves the Dirac equation
        gr = grid(float(lam), 2*float(gam))
        exact = 2/fine*braket(psi, (-y*alp[0] + x*alp[1])*psi/2, gr)/braket(psi, psi, gr)
        assert abs(exact - k*(float(gam) + .5)/(k + .5)) < 1e-13
        # FW terms on the Schroedinger state (spin up), divided by mu_B B = B/2
        u = sp.exp(-lam*r)*(x + I*y)**(k - 1)
        gr = grid(float(lam), 0.0)
        nn = braket([u], [u], gr)
        p2u = -sum(u.diff(q, 2) for q in X)
        Lu = -I*(x*u.diff(y) - y*u.diff(x))
        T = braket([u], [p2u], gr)/nn/2
        lead = braket([u], [Lu + u], gr)/nn
        spin = -fine**2*T
        orb = -fine**2/2*braket([p2u], [Lu], gr)/nn
        soA = fine**2/2*braket([u], [(Vc.diff(x)*x + Vc.diff(y)*y)/2*u], gr)/nn
        assert abs(T/(Zn**2/(2*k*k)) - 1) < 1e-11 and abs(lead - k) < 1e-12
        assert abs((spin + orb)/(-xx/(2*k)) - 1) < 1e-11
        assert abs(soA/(xx/(2*k*(2*k + 1))) - 1) < 1e-11
        tot = lead + spin + orb + soA
        coef = -1/(8*k*k*(k + .5))
        # next term is of relative size x/(2k^2); 2e-3 covers round-off at Z = 1
        assert abs((exact - tot)/xx**2/coef - 1) < xx + 2e-3
        print(f" {state}: <T> = {T:.6f} Eh, leading = {lead:.6f} muB B")
        print(f"  kin spin {spin:.6e}, kin orb {orb + 0.0:.6e}, SO-A {soA:.6e} muB B")
        print(f"  FW {tot:.12f}, Dirac {exact:.12f} muB B")
        print(f"  Dirac-FW {exact - tot:.4e}, predicted {coef*xx**2:.4e} muB B")
        if k == 1:
            print(f"  dg kin {2*spin:.6e}, dg SO-A {2*soA:.6e}, sum {2*(spin + soA):.6e}")
            print(f"  g FW {2*tot:.10f}, g Dirac {2*exact:.10f}")
            print(f"  spin flip at 1 T: g=2 {2*muB/1e9:.6f} GHz")
            print(f"  shifts: kin {2*spin*muB/1e6:.5f}, SO-A {2*soA*muB/1e6:.5f}, "
                  f"sum {2*(spin + soA)*muB/1e6:.5f} MHz")
print("ALL CHECKS PASSED")
```

Printed output:

```
1. random matrices, errors (Eh) at c = 30 and 60
even after S1: 1.007e-08 6.288e-10 ratio 16.01 (expect 16)
odd - O' after S1: 1.648e-06 2.060e-07 ratio 8.00 (expect 8)
even after S2: 2.424e-07 1.517e-08 ratio 15.98 (expect 16)
odd after S2: 2.710e-05 3.388e-06 ratio 8.00 (expect 8)
eigenvalues: 2.272e-07 1.422e-08 ratio 15.98 (expect 16)
2. O^2, O^4, [O,[O,V]] identities hold exactly
gauge defect of SO term at test point: pi form 5.4e-138, p form 0.1968
3. V=0.8cos x+0.3sin 2x, Ay=0.7sin x+0.4cos 2x, ky=0.5, N=41 (a.u.)
max error (Eh) of 4 lowest levels at c = 60 and 120
full H_FW: 5.807e-08 3.636e-09 ratio 15.97 (expect 16)
SO with p for pi: 1.886e-05 4.725e-06 ratio 3.99 (expect 4)
no kinetic Zeeman: 6.522e-05 1.630e-05 ratio 4.00 (expect 4)
4. Coulomb problem, point nucleus, linear Zeeman energy
c = 1/alpha = 137.035999 a.u.; mu_B/h = 13.996245 GHz/T
B = 1 T = 4.254382e-06 a.u.
H: Z = 1, (Z alpha)^2 = 5.325135e-05
 1s1/2: <T> = 0.500000 Eh, leading = 1.000000 muB B
  kin spin -2.662568e-05, kin orb 0.000000e+00, SO-A 8.875226e-06 muB B
  FW 0.999982249549, Dirac 0.999982249312 muB B
  Dirac-FW -2.3632e-10, predicted -2.3631e-10 muB B
  dg kin -5.325135e-05, dg SO-A 1.775045e-05, sum -3.550090e-05
  g FW 1.9999644991, g Dirac 1.9999644986
  spin flip at 1 T: g=2 27.992490 GHz
  shifts: kin -0.74532, SO-A 0.24844, sum -0.49688 MHz
 2p3/2: <T> = 0.125000 Eh, leading = 2.000000 muB B
  kin spin -6.656419e-06, kin orb -6.656419e-06, SO-A 2.662568e-06 muB B
  FW 1.999989349729, Dirac 1.999989349694 muB B
  Dirac-FW -3.5446e-11, predicted -3.5446e-11 muB B
As32+: Z = 33, (Z alpha)^2 = 5.799072e-02
 1s1/2: <T> = 544.500000 Eh, leading = 1.000000 muB B
  kin spin -2.899536e-02, kin orb 0.000000e+00, SO-A 9.665121e-03 muB B
  FW 0.980669758335, Dirac 0.980381081874 muB B
  Dirac-FW -2.8868e-04, predicted -2.8024e-04 muB B
  dg kin -5.799072e-02, dg SO-A 1.933024e-02, sum -3.866048e-02
  g FW 1.9613395167, g Dirac 1.9607621637
  spin flip at 1 T: g=2 27.992490 GHz
  shifts: kin -811.65239, SO-A 270.55080, sum -541.10159 MHz
 2p3/2: <T> = 136.125000 Eh, leading = 2.000000 muB B
  kin spin -7.248841e-03, kin orb -7.248841e-03, SO-A 2.899536e-03 muB B
  FW 1.988401855001, Dirac 1.988359510943 muB B
  Dirac-FW -4.2344e-05, predicted -4.2037e-05 muB B
ALL CHECKS PASSED
```
